# PAW potential at a nucleus and alignment of defect supercells: a numerical check

```python
"""
Result under test: in the PAW method the electrostatic potential at nucleus a,
without the point-charge term of that nucleus itself, is
    phi_a = Vs(R_a) + (1/eps0) * integral_0^rc r [rho_e(r) - rho_s(r)] dr
Vs     potential of the smooth density including compensation charges
rho_e  spherical one-centre electron charge density (no nucleus)
rho_s  spherical one-centre smooth charge density including compensation
Independent road: Ewald sums over the original nuclei and Gaussian shells.
Lengths in angstrom, charges in elementary charges, potentials in volt.
"""
from math import factorial
import numpy as np
from scipy.constants import e, epsilon_0, pi
from scipy.special import erf, spherical_jn

coulomb = e / (4 * pi * epsilon_0) * 1e10      # V angstrom per elementary charge
spacing, rc = 2.1, 1.0                         # neighbour distance, sphere radius
side = 4 * spacing
volume = side**3
dipole_size, dipole_width = 0.02, 0.15         # e angstrom, angstrom

# species: nuclear charge, list of (electron number, Gaussian width)
species = {
    "A": (14, [(10, 0.12), (3, 0.50)]),        # cation
    "B": (8, [(2, 0.10), (7, 0.50)]),          # anion
    "X": (6, [(2, 0.15), (3, 0.70)]),          # neutral substitution on A
    "B*": (8, [(2, 0.10), (7, 0.52)]),         # swollen anion beside the defect
    "X+": (6, [(2, 0.15), (2, 0.70)]),         # substitution, one electron fewer
}


def gauss(a, b, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return a + (b - a) * (x + 1) / 2, w * (b - a) / 2


r_in, w_in = gauss(0, rc, 120)
r_out, w_out = gauss(rc, rc + 6, 240)


def continued(r, beta, smooth):
    """exp(-beta r^2), or its smooth continuation from rc into the sphere."""
    t = beta * (r**2 - rc**2)
    if smooth:
        shape = sum((-t)**k / factorial(k) for k in range(5))
    else:
        shape = np.exp(-t)
    return np.exp(-beta * rc**2) * shape


def electron_density(shells, r, smooth=False):
    return sum(number * (2 * pi * s**2)**-1.5 * continued(r, 1 / (2 * s**2), smooth)
               for number, s in shells)


# compact compensation shapes: unit charge (l=0) and unit dipole (l=1)
bump = (1 - (r_in / rc)**2)**8
g0 = bump / (4 * pi * np.sum(w_in * r_in**2 * bump))
g1 = bump / (4 * pi / 3 * np.sum(w_in * r_in**4 * bump))

# plane waves of the supercell; ion positions are multiples of side/4
line = np.arange(-50, 51)
waves = np.array(np.meshgrid(line, line, line, indexing="ij")).reshape(3, -1).T
norm2 = np.sum(waves**2, axis=1)
keep = (norm2 > 0) & (norm2 <= 2500)
waves, norm2 = waves[keep], norm2[keep]
shell_n2, shell = np.unique(norm2, return_inverse=True)
shell_g = 2 * pi / side * np.sqrt(shell_n2)
g_squared = (2 * pi / side)**2 * norm2
residues = np.indices((4, 4, 4)).reshape(3, -1).T
residue_class = (waves % 4) @ np.array([16, 4, 1])

charge, centre_term, diff_moment, smooth_moment, form = {}, {}, {}, {}, {}
for name, (nucleus, shells) in species.items():
    n_full = electron_density(shells, r_in)
    n_smooth = electron_density(shells, r_in, smooth=True)
    q = nucleus - 4 * pi * np.sum(w_in * r_in**2 * (n_full - n_smooth))
    rho_s = -n_smooth + q * g0
    rho_out = -electron_density(shells, r_out)
    difference = -n_full - rho_s
    charge[name] = q
    centre_term[name] = 4 * pi * coulomb * np.sum(w_in * r_in * difference)
    diff_moment[name] = 4 * pi * np.sum(w_in * r_in**4 * difference)
    smooth_moment[name] = 4 * pi * (np.sum(w_in * r_in**4 * rho_s)
                                    + np.sum(w_out * r_out**4 * rho_out))
    form[name] = 4 * pi * (
        np.sinc(np.outer(shell_g, r_in) / pi) @ (w_in * r_in**2 * rho_s)
        + np.sinc(np.outer(shell_g, r_out) / pi) @ (w_out * r_out**2 * rho_out))
dipole_form = 4 * pi * (spherical_jn(1, np.outer(shell_g, r_in))
                        @ (w_in * r_in**3 * g1)) / shell_g


def smooth_coefficients(atoms, dipoles):
    """Fourier coefficients of the smooth potential, G=0 left out."""
    rho = np.zeros(len(waves), complex)
    for name in sorted(set(atoms.values())):
        places = np.array([p for p, kind in atoms.items() if kind == name])
        table = np.exp(-0.5j * pi * (residues @ places.T)).sum(axis=1)
        rho += form[name][shell] * table[residue_class]
    for place, p in dipoles.items():
        table = np.exp(-0.5j * pi * (residues @ np.array(place)))
        rho += (-1j * 2 * pi / side * (waves @ p) * dipole_form[shell]
                * table[residue_class])
    return 4 * pi * coulomb / volume * rho / g_squared


def value_at(coefficients, site):
    table = np.exp(0.5j * pi * (residues @ np.array(site)))
    return np.sum(coefficients * table[residue_class]).real


# Ewald road
eta = 1.0
small = np.array(np.meshgrid(*[np.arange(-10, 11)] * 3)).reshape(3, -1).T
small = small[np.sum(small**2, axis=1) > 0] * 2 * pi / side
small2 = np.sum(small**2, axis=1)
small_weight = 4 * pi / volume * np.exp(-small2 * eta**2 / 2) / small2
images = np.array(np.meshgrid(*[[-1, 0, 1]] * 3)).reshape(3, -1).T * side


def lattice_potential(separation, width):
    """Zero-mean potential of a lattice of unit Gaussians; width 0 is a point
    charge, whose own singular term is left out at zero separation."""
    d = separation - side * np.round(separation / side)
    total = small_weight @ np.cos(small @ d)
    distance = np.linalg.norm(d + images, axis=1)
    apart = distance > 1e-9
    x = distance[apart]
    sharp = erf(x / (np.sqrt(2) * width)) if width > 0 else 1.0
    total += np.sum((sharp - erf(x / (np.sqrt(2) * eta))) / x)
    total -= 2 * pi * (eta**2 - width**2) / volume
    if not apart.all():
        own = 1 / width if width > 0 else 0.0
        total += np.sqrt(2 / pi) * (own - 1 / eta)
    return coulomb * total


def ewald_site(atoms, dipoles, site):
    total = 0.0
    for place, name in atoms.items():
        d = spacing * (np.array(site) - np.array(place))
        nucleus, shells = species[name]
        total += nucleus * lattice_potential(d, 0)
        total -= sum(n * lattice_potential(d, s) for n, s in shells)
    for place, p in dipoles.items():
        d = spacing * (np.array(site) - np.array(place))
        size = np.linalg.norm(p)
        step = 1e-3 * p / size
        total -= size * (lattice_potential(d + step, dipole_width)
                         - lattice_potential(d - step, dipole_width)) / 2e-3
    return total


# the four supercells
bulk = {tuple(int(c) for c in p): "A" if sum(p) % 2 == 0 else "B" for p in residues}
frozen = {**bulk, (0, 0, 0): "X"}
charged = {**bulk, (0, 0, 0): "X+"}
directions = [s * np.eye(3, dtype=int)[i] for i in range(3) for s in (1, -1)]
polar = {tuple(int(c) for c in u % 4): dipole_size * u for u in directions}
response = {**frozen, **{place: "B*" for place in polar}}
cells = {"bulk": (bulk, {}), "frozen": (frozen, {}),
         "response": (response, polar), "charged": (charged, {})}
sites = {"near": (1, 0, 0), "far": (2, 2, 2)}

smooth, full, zero_shift, exact = {}, {}, {}, {}
worst = 0.0
for cell, (atoms, dipoles) in cells.items():
    coefficients = smooth_coefficients(atoms, dipoles)
    zero_shift[cell] = (4 * pi * coulomb / (6 * volume)
                        * sum(diff_moment[name] for name in atoms.values()))
    for label, site in sites.items():
        key = cell, label
        smooth[key] = value_at(coefficients, site)
        full[key] = smooth[key] + centre_term[atoms[site]]
        exact[key] = ewald_site(atoms, dipoles, site)
        worst = max(worst, abs(full[key] + zero_shift[cell] - exact[key]))
# tolerance: plane-wave cutoff of the smooth potential
assert worst < 1e-4

# leaving out the dipole compensation must spoil the neighbour's potential
uncompensated = value_at(smooth_coefficients(response, {}), sites["near"])
dipole_error = (uncompensated + centre_term["B*"] + zero_shift["response"]
                - exact["response", "near"])
assert abs(dipole_error) > 0.05


def second_moment(name):
    return -3 * sum(n * s**2 for n, s in species[name][1])


def shift(cell, label, table=full):
    return table[cell, label] - table["bulk", label]


def true_zero_shift(cell):
    return shift(cell, "far") + zero_shift[cell] - zero_shift["bulk"]


# far-site constants from second moments
per_moment = 4 * pi * coulomb / (6 * volume)
constant_frozen = per_moment * (second_moment("X") - second_moment("A"))
constant_smooth = per_moment * (smooth_moment["X"] - smooth_moment["A"])
assert abs(true_zero_shift("frozen") - constant_frozen) < 1e-4
assert abs(shift("frozen", "far") - constant_smooth) < 1e-4

# responding neighbours: constant plus direct sum over all image dipoles
constant_response = constant_frozen + per_moment * 6 * (
    second_moment("B*") - second_moment("B") + 2 * dipole_size * spacing)
cell_shifts = np.array(np.meshgrid(*[np.arange(-12, 13)] * 3)).reshape(3, -1).T * side
multipole_field = 0.0
for u in directions:
    d = spacing * (np.array(sites["far"]) - u) - cell_shifts
    multipole_field += coulomb * dipole_size * np.sum(
        (d @ u) / np.linalg.norm(d, axis=1)**3)
# tolerance: plane-wave cutoff and the finite range of the direct sum
assert abs(true_zero_shift("response") - constant_response - multipole_field) < 2e-4

# charged cell: point-charge lattice potential plus constant
point_lattice = lattice_potential(spacing * np.array(sites["far"]), 0)
constant_charged = per_moment * (second_moment("X+") - second_moment("A"))
assert abs(true_zero_shift("charged") - point_lattice - constant_charged) < 1e-4

# partial-wave weights: two s channels and one p channel, full angular quadrature
channels = [(0, 4.0), (0, 2.0), (1, 3.0)]      # l and Gaussian exponent
occupation = np.array([[1.2, 0.3, 0.4], [0.3, 0.5, -0.2], [0.4, -0.2, 0.8]])
mu, w_mu = gauss(-1, 1, 12)
harmonic = [np.full_like(mu, np.sqrt(1 / (4 * pi))), np.sqrt(3 / (4 * pi)) * mu]
radial = [[r_in**l * continued(r_in, b, flag) for l, b in channels]
          for flag in (False, True)]
waves_3d = [[np.outer(f, harmonic[l]) for f, (l, b) in zip(part, channels)]
            for part in radial]
density_3d = [sum(occupation[i, j] * part[i] * part[j]
                  for i in range(3) for j in range(3)) for part in waves_3d]
averaged = 2 * pi * (density_3d[0] - density_3d[1]) @ w_mu
mean_inverse = 4 * pi * np.sum(w_in * r_in * g0)
direct = coulomb * (-np.sum(w_in * r_in * averaged)
                    + np.sum(w_in * r_in**2 * averaged) * mean_inverse)
weighted = 0.0
for i in range(3):
    for j in range(3):
        if channels[i][0] == channels[j][0]:
            pair = radial[0][i] * radial[0][j] - radial[1][i] * radial[1][j]
            weight = coulomb * (-np.sum(w_in * r_in * pair)
                                + np.sum(w_in * r_in**2 * pair) * mean_inverse)
            weighted += occupation[i, j] * weight
assert abs(direct) > 1e-3 and abs(direct - weighted) < 1e-9

print(f"e/(4 pi eps0) = {coulomb:.5f} V angstrom")
print(f"neighbour distance {spacing} A, cell side {side:.1f} A, rc {rc} A")
print(f"cell volume = {volume:.3f} A^3, sites = {len(bulk)}")
print(f"neighbour dipole {dipole_size} e A outward, width {dipole_width} A")
for name, (nucleus, shells) in species.items():
    text = ", ".join(f"{n} el. width {s:.2f} A" for n, s in shells)
    print(f"{name}: Z = {nucleus}; {text}")
for name in species:
    print(f"{name}: compensation charge {charge[name]:.4f} e, "
          f"radial term {centre_term[name]:.4f} V")
for cell in cells:
    for label in sites:
        print(f"{cell}, {label}: smooth {smooth[cell, label]:.4f} V, "
              f"phi {full[cell, label]:.4f} V")
for cell in cells:
    print(f"{cell}: change to zero mean of V = {zero_shift[cell]:.4f} V")
for cell in cells:
    for label in sites:
        print(f"{cell}, {label}: phi, zero mean of V: "
              f"PAW {full[cell, label] + zero_shift[cell]:.4f} V, "
              f"Ewald {exact[cell, label]:.4f} V")
print(f"largest PAW - Ewald deviation = {worst:.1e} V")
print(f"error without dipole compensation, near = {dipole_error:.4f} V")
print("shifts defect - bulk, zero mean of smooth potential:")
for cell in ("frozen", "response", "charged"):
    for label in sites:
        print(f"{cell}, {label}: smooth only {shift(cell, label, smooth):.4f} V, "
              f"full {shift(cell, label):.4f} V")
print("far-site shifts, zero mean of V:")
for cell in ("frozen", "response", "charged"):
    print(f"{cell}: {true_zero_shift(cell):.4f} V")
print(f"frozen: constant from second moment = {constant_frozen:.4f} V")
print(f"frozen: same, smooth density and zero = {constant_smooth:.4f} V")
print(f"response: constant {constant_response:.4f} V, "
      f"multipole field {multipole_field:.4f} V")
print(f"charged: point lattice {point_lattice:.4f} V, "
      f"constant {constant_charged:.4f} V")
print(f"partial waves: quadrature {direct:.6f} V, weights {weighted:.6f} V")
print("no test failed")
```

Printed output:

```
e/(4 pi eps0) = 14.39965 V angstrom
neighbour distance 2.1 A, cell side 8.4 A, rc 1.0 A
cell volume = 592.704 A^3, sites = 64
neighbour dipole 0.02 e A outward, width 0.15 A
A: Z = 14; 10 el. width 0.12 A, 3 el. width 0.50 A
B: Z = 8; 2 el. width 0.10 A, 7 el. width 0.50 A
X: Z = 6; 2 el. width 0.15 A, 3 el. width 0.70 A
B*: Z = 8; 2 el. width 0.10 A, 7 el. width 0.52 A
X+: Z = 6; 2 el. width 0.15 A, 2 el. width 0.70 A
A: compensation charge 3.9736 e, radial term -1160.2128 V
B: compensation charge 5.9383 e, radial term -533.7815 V
X: compensation charge 3.9993 e, radial term -356.1586 V
B*: compensation charge 5.9580 e, radial term -533.9259 V
X+: compensation charge 3.9995 e, radial term -356.1606 V
bulk, near: smooth 145.2544 V, phi -388.5271 V
bulk, far: smooth 111.9853 V, phi -1048.2274 V
frozen, near: smooth 145.1995 V, phi -388.5820 V
frozen, far: smooth 111.8754 V, phi -1048.3374 V
response, near: smooth 151.3222 V, phi -382.6037 V
response, far: smooth 111.7612 V, phi -1048.4516 V
charged, near: smooth 147.4944 V, phi -386.2871 V
charged, far: smooth 110.5755 V, phi -1049.6373 V
bulk: change to zero mean of V = -3.1343 V
frozen: change to zero mean of V = -3.1191 V
response: change to zero mean of V = -3.1189 V
charged: change to zero mean of V = -3.1191 V
bulk, near: phi, zero mean of V: PAW -391.6614 V, Ewald -391.6614 V
bulk, far: phi, zero mean of V: PAW -1051.3618 V, Ewald -1051.3618 V
frozen, near: phi, zero mean of V: PAW -391.7012 V, Ewald -391.7012 V
frozen, far: phi, zero mean of V: PAW -1051.4566 V, Ewald -1051.4566 V
response, near: phi, zero mean of V: PAW -385.7225 V, Ewald -385.7225 V
response, far: phi, zero mean of V: PAW -1051.5705 V, Ewald -1051.5705 V
charged, near: phi, zero mean of V: PAW -389.4062 V, Ewald -389.4062 V
charged, far: phi, zero mean of V: PAW -1052.7565 V, Ewald -1052.7565 V
largest PAW - Ewald deviation = 3.9e-06 V
error without dipole compensation, near = 0.0771 V
shifts defect - bulk, zero mean of smooth potential:
frozen, near: smooth only -0.0550 V, full -0.0550 V
frozen, far: smooth only -0.1100 V, full -0.1100 V
response, near: smooth only 6.0677 V, full 5.9234 V
response, far: smooth only -0.2242 V, full -0.2242 V
charged, near: smooth only 2.2400 V, full 2.2400 V
charged, far: smooth only -1.4099 V, full -1.4099 V
far-site shifts, zero mean of V:
frozen: -0.0948 V
response: -0.2087 V
charged: -1.3947 V
frozen: constant from second moment = -0.0948 V
frozen: same, smooth density and zero = -0.1100 V
response: constant -0.1999 V, multipole field -0.0088 V
charged: point lattice -1.3747 V, constant -0.0200 V
partial waves: quadrature -0.004131 V, weights -0.004131 V
no test failed
```
